# The tadpole electron-phonon self-energy and when it may be dropped: a program that tests the result

```python
# Tadpole self-energy: Sigma_T(n) = gam_n <Q>, K <Q> = -sum_m gam_m df_m - kap <x^2>/2.
# Q symmetric mode, K full force constant, gam_n = d eps_n/dQ, g = gam*l, l^2 = hbar/(2 M w),
# df occupation change from the relaxed reference, x odd mode, kap cubic constant, lam
# Debye-Waller vertex. Tested against diagonalisation and explicit re-relaxation. eV, angstrom.
import numpy as np
from scipy import constants as C
from scipy.optimize import brentq
from scipy.special import expit
kB = C.k/C.e; Ha = C.physical_constants['Hartree energy in eV'][0]
a0 = C.physical_constants['Bohr radius'][0]*1e10
def out(s, v, u): print(f"{s} = {v:.6g} {u}")
def thermal(E, T):
    if T == 0:
        return E[0], np.eye(len(E))[0]
    p = np.exp(-(E-E[0])/(kB*T)); return E[0]-kB*T*np.log(p.sum()), p/p.sum()
def bose(w, T): return 0.0 if T == 0 else 1/np.expm1(w/(kB*T))
def relax(f, a, b, h=1e-4): return brentq(lambda u: (f(u+h)-f(u-h))/(2*h), a, b, xtol=1e-14)

# closed fermion loop equals the occupation
kT, xi = 0.05, 0.08; wn = (2*np.arange(2000000)+1)*np.pi*kT
assert abs(0.5-2*kT*xi*np.sum(1/(wn**2+xi**2))-expit(-xi/kT)) < 1e-6

# (a) displaced oscillator on a sinc grid; reference: a empty, b filled
M, K, ga, gb = 50.0, 5.0, 0.3, -0.2
h2m = C.hbar**2/(M*C.atomic_mass)/C.e*1e20
w = np.sqrt(h2m*K); l = np.sqrt(h2m/(2*w))
dx = 0.01; Q = dx*np.arange(-90, 91); d = np.subtract.outer(np.arange(181), np.arange(181))
Tk = h2m/(2*dx**2)*np.where(d == 0, np.pi**2/3, 2*(-1.0)**d/np.where(d == 0, 1, d)**2)
def sector(na, nb, FN, T):
    E, V = np.linalg.eigh(Tk+np.diag(K*Q**2/2+(ga*na+gb*nb-FN)*Q))
    F, p = thermal(E, T); return F, p@((V**2).T@Q)
def fan(f, T): N = bose(w, T); return (ga*l)**2*((N+1-f)/(-w)+(N+f)/w)
def tad(na, nb, FN): return -2*ga*l/w*(ga*l*na+gb*l*nb-l*FN)
print(f"(a) K={K} eV/A^2, M={M} u, gam_a={ga}, gam_b={gb} eV/A")
out("hbar w", w, "eV"); out("l", l, "A"); out("g_a", ga*l, "eV"); out("g_b", gb*l, "eV")
for T in (0, 300):
    for FN in (gb, 0.0):
        for nb in (0, 1):
            ex = sector(1, nb, FN, T)[0]-sector(0, nb, FN, T)[0]
            assert abs(ex-fan(0, T)-tad(0, nb, FN)) < 1e-8
            assert abs(ex-fan(1, T)-tad(1, nb, FN)) < 1e-8
            assert abs(ga*sector(0, nb, FN, T)[1]-tad(0, nb, FN)) < 1e-8
assert abs(sector(0, 1, gb, 300)[1]) < 1e-8 and abs(sector(0, 1, 0.0, 300)[1]) > 1e-2
out("exact shift of a, relaxed reference", sector(1, 1, gb, 0)[0]-sector(0, 1, gb, 0)[0], "eV")
out("Fan a empty", fan(0, 0), "eV"); out("Fan a filled", fan(1, 0), "eV")
out("tadpole a filled", tad(1, 1, gb), "eV"); out("<Q> a filled", sector(1, 1, gb, 0)[1], "A")
out("<Q> hole in b", sector(0, 0, gb, 0)[1], "A"); out("tadpole on a, hole in b", tad(0, 0, gb), "eV")
out("exact shift of a, hole in b", sector(1, 0, gb, 0)[0]-sector(0, 0, gb, 0)[0], "eV")

# (b) phonon-loop tadpole, two modes in an oscillator basis
k, kap, lam = 8.0, 10.0, 1.0; wx = np.sqrt(h2m*k); lx = np.sqrt(h2m/(2*wx)); nQ, nx = 34, 28
def pos(n, L): b = np.diag(np.sqrt(np.arange(1.0, n+4)), 1); return L*(b+b.T)
X = pos(nx, lx); X2 = X@X; x1, x2, x4 = X[:nx, :nx], X2[:nx, :nx], (X2@X2)[:nx, :nx]
q1 = pos(nQ, l)[:nQ, :nQ]; IQ, Ix = np.eye(nQ), np.eye(nx)
H0 = np.kron(np.diag(w*np.arange(nQ)), Ix)+np.kron(IQ, np.diag(wx*np.arange(nx)))
def H2(s, n):
    return (H0+s*kap/2*np.kron(q1, x2)+(s*kap)**2/(8*K)*np.kron(IQ, x4)
            + n*(s*ga*np.kron(q1, Ix)+s*s*lam/2*np.kron(IQ, x2)))
E0, V0 = np.linalg.eigh(H2(1, 0))
Es = {(1, 0): E0}
for key in ((1, 1), (0.5, 0), (0.5, 1)): Es[key] = np.linalg.eigvalsh(H2(*key))
Qd = np.sum(V0*(np.kron(q1, Ix)@V0), 0); xd = np.sum(V0*(np.kron(IQ, x1)@V0), 0)
print(f"(b) k={k} eV/A^2, kap={kap} eV/A^3, lam={lam} eV/A^2, hbar w_x={wx:.6g} eV")
for T in (0, 300):
    xx = lx**2*(2*bose(wx, T)+1); Qm = -kap*xx/(2*K); DW = lam*xx/2; tp = ga*Qm
    p = thermal(E0, T)[1]
    assert abs(p@Qd/Qm-1) < 0.01 and abs(p@xd) < 1e-9
    ex = {s: thermal(Es[s, 1], T)[0]-thermal(Es[s, 0], T)[0] for s in (1, 0.5)}
    r = {s: ex[s]-s*s*(fan(0, T)+DW+tp) for s in ex}
    r0 = {s: ex[s]-s*s*(fan(0, T)+DW) for s in ex}
    assert 14 < r[1]/r[0.5] < 18 and 3.7 < r0[1]/r0[0.5] < 4.3
    print(f"T={T} K: <x^2>={xx:.5g} A^2, <Q> formula={Qm:.5g} A, exact={p@Qd:.5g} A")
    print(f"T={T} K: DW={DW:.5g} eV, tadpole={tp:.5g} eV, exact shift={ex[1]:.6g} eV")
    print(f"T={T} K: error with tadpole={r[1]:.3g} eV, without={r0[1]:.3g} eV")
    print(f"T={T} K: error ratio s=1/s=0.5 with={r[1]/r[0.5]:.2f}, without={r0[1]/r0[0.5]:.2f}")

# (c) dimerised chain, hoppings t0 +- al*u, spin factor 2, energies per cell (one electron: whole
# ring). Relaxations keep u equal in all cells; cells free to relax separately trap the carrier.
t0, al, K0 = 1.0, 2.5, 30.0
def mat(z):
    H = np.zeros((len(z), 2, 2), complex); H[:, 0, 1] = z; H[:, 1, 0] = z.conj(); return H
def hk(kk, u): return mat(-(t0+al*u)-(t0-al*u)*np.exp(-1j*kk))
def bands(kk, u): return np.linalg.eigvalsh(hk(kk, u))
def vert(kk, u):
    e, v = np.linalg.eigh(hk(kk, u))
    return e, v.conj().transpose(0, 2, 1)@mat(-al+al*np.exp(-1j*kk))@v
xg, wg = np.polynomial.legendre.leggauss(300); kg = np.pi*(xg+1)/2; wk = wg/2
def pocket(x): hw = np.pi*x/2; return np.pi-hw*(xg+1)/2, wg*hw/(2*np.pi)
def En(u, x=0.0):
    kp, wp = pocket(x); return K0*u*u/2+2*wk@bands(kg, u)[:, 0]+2*wp@bands(kp, u)[:, 1]
def Fr(u, T): return K0*u*u/2-2*kB*T*wk@np.logaddexp(0, -bands(kg, u)/(kB*T)).sum(1)
def gap(u): e = bands(np.array([np.pi]), u)[0]; return e[1]-e[0]
def Kfull(u): e, g = vert(kg, u); return K0-4*wk@(abs(g[:, 0, 1])**2/(e[:, 1]-e[:, 0]))
u0 = relax(En, 0.04, 0.2); e, g = vert(kg, u0); Kc = Kfull(u0)
Fel = -2*wk@g[:, 0, 0].real
assert abs(Fel-K0*u0) < 1e-5
assert abs((En(u0+1e-3)+En(u0-1e-3)-2*En(u0))/1e-6/Kc-1) < 1e-4
ge = vert(np.array([np.pi]), u0)[1][0].real; gg = ge[1, 1]-ge[0, 0]
print(f"(c) t0={t0} eV, alpha={al} eV/A, K0={K0} eV/A^2")
out("u0", u0, "A"); out("gap", gap(u0), "eV"); out("full K", Kc, "eV/A^2")
out("electron force", Fel, "eV/A"); out("lattice force", -K0*u0, "eV/A")
out("gam_c at edge", ge[1, 1], "eV/A"); out("gam_c-gam_v at edge", gg, "eV/A")
ur = u0+0.005; st = -(K0*ur+2*wk@vert(kg, ur)[1][:, 0, 0].real)/Kfull(ur)
assert abs(gap(ur)+gg*st-gap(u0)) < 0.05*abs(gap(ur)-gap(u0))
print(f"start {ur-u0:.3f} A off minimum: tadpole step={st:.5g} A")
err = []
for x in (0.01, 0.005):
    kp, wp = pocket(x); S = 2*wp@vert(kp, u0)[1][:, 1, 1].real; du = -S/Kc
    ux = relax(lambda u: En(u, x), 0.04, 0.2); err.append((ux-u0)/du-1)
    assert abs((ux-u0)/(-S/K0)-1) > 0.5
    print(f"x={x} e/cell: force={-S:.5g} eV/A, du tadpole={du:.5g} A, exact={ux-u0:.5g} A")
    print(f"x={x} e/cell: gap shift tadpole={gg*du:.5g} eV, exact={gap(ux)-gap(u0):.5g} eV")
    if x == 0.01: print(f"x={x} e/cell: du={du/a0:.5g} bohr, gap shift={gg*du/Ha:.5g} hartree")
assert abs(err[0]) < 0.04 and 1.8 < err[0]/err[1] < 2.2
T = 1000.0; f = expit(-e/(kB*T)); assert abs(wk@f.sum(1)-1) < 1e-12
gd = np.stack([g[:, 0, 0].real, g[:, 1, 1].real], 1)
S = 2*wk@(gd*(f-np.array([1.0, 0.0]))).sum(1)
KT = (K0+4*wk@(abs(g[:, 0, 1])**2*(f[:, 1]-f[:, 0])/(e[:, 1]-e[:, 0]))
      - 2/(kB*T)*wk@(gd**2*f*(1-f)).sum(1))
assert abs((Fr(u0+1e-3, T)+Fr(u0-1e-3, T)-2*Fr(u0, T))/1e-6/KT-1) < 1e-3
uT = relax(lambda u: Fr(u, T), 0.04, 0.2); eK, eT = abs((uT-u0)*Kc/-S-1), abs((uT-u0)*KT/-S-1)
assert eK < 0.06 and eT < 0.015 and eT < eK
print(f"Te={T:.0f} K: pairs={2*wk@f[:, 1]:.5g} per cell, force={-S:.5g} eV/A, K_T={KT:.5g} eV/A^2")
print(f"Te={T:.0f} K: du with K={-S/Kc:.5g} A, with K_T={-S/KT:.5g} A, exact={uT-u0:.5g} A")
print(f"Te={T:.0f} K: gap shift tadpole={-gg*S/KT:.5g} eV, exact={gap(uT)-gap(u0):.5g} eV")
for N in (200, 400):
    kn = 2*np.pi*np.arange(N)/N
    def EN(u, n): b = bands(kn, u); return N*K0*u*u/2+2*b[:, 0].sum()+n*b[N//2, 1]
    ua, ub = relax(lambda u: EN(u, 0), 0.04, 0.2), relax(lambda u: EN(u, 1), 0.04, 0.2)
    rel = EN(ub, 1)-EN(ua, 1)
    assert abs(N*(ub-ua)/(-ge[1, 1]/Kc)-1) < 5/N and abs(rel/(-ge[1, 1]**2/(2*Kc*N))-1) < 5/N
    print(f"one electron, u equal in all cells, N={N}: du={ub-ua:.5g} A, N*du={N*(ub-ua):.5g} A, relaxation={rel:.5g} eV")
out("-gam_c/K", -ge[1, 1]/Kc, "A")
# selection rules: force from filling the lowest empty level of a ring with both spins
def edge(dl, stag, imp, N=40):
    H = np.diag(np.tile([stag, -stag], N)); H[0, 0] += imp
    for j in range(N):
        A, B, A2 = 2*j, 2*j+1, (2*j+2) % (2*N)
        H[A, B] = H[B, A] = -(t0+al*(u0+dl[j])); H[B, A2] = H[A2, B] = -(t0-al*(u0+dl[j]))
    return 2*np.linalg.eigvalsh(H)[N]
h = 1e-4; z = np.zeros(40)
def Fq(m, imp):
    c = h*np.cos(2*np.pi*m*np.arange(40)/40); return -(edge(c, 0.0, imp)-edge(-c, 0.0, imp))/(2*h)
def Fodd(bias): return -(edge(z, bias+h, 0.0)-edge(z, bias-h, 0.0))/(2*h)   # on-site +-(1 eV/A)*w
assert abs(Fq(0, 0.0)+2*ge[1, 1]) < 1e-6 and abs(Fq(8, 0.0)) < 1e-7 and abs(Fq(8, -1.0)) > 1e-3
assert abs(Fodd(0.0)) < 1e-7 and abs(Fodd(0.2)) > 0.1
print(f"ring N=40 force: q=0 {Fq(0, 0.0):.5g} eV/A, q=2pi/5 {abs(Fq(8, 0.0)):.1e} eV/A")
out("force q=2pi/5 with -1 eV impurity on the first site", Fq(8, -1.0), "eV/A")
print(f"odd mode force: symmetric {abs(Fodd(0.0)):.1e} eV/A, 0.2 eV bias {Fodd(0.2):.5g} eV/A")

# (d) two-site Hartree model: upper level occupation fc, lower level filled
Dl, t, U, be, Kh = 0.5, 1.0, 2.0, 1.0, 5.0
def scf(u, fc):
    def step(m):
        ev, v = np.linalg.eigh(np.array([[Dl+be*u+U*(1+fc+m)/2, -t], [-t, -Dl-be*u+U*(1+fc-m)/2]]))
        return ev, v, v**2@np.array([1.0, fc])
    m = brentq(lambda m: step(m)[2]@np.array([1, -1])-m, -1.1, 1.1, xtol=1e-15)
    ev, v, n = step(m); return ev[0]+fc*ev[1]-U/2*(n@n)+Kh*u*u/2, ev, v
uh = relax(lambda u: scf(u, 0.0)[0], -0.5, 0.5); _, ev, v = scf(uh, 0.0)
eh = (ev[1]-ev[0])/2; bare = be*(v[0, 1]**2-v[1, 1]**2); eps = 1+U*t*t/(2*eh**3)
gs, Ks, fc = bare/eps, Kh-be**2*t*t/eh**3/eps, 1e-3
assert abs((scf(uh+h, 0.0)[1][1]-scf(uh-h, 0.0)[1][1])/(2*h)/gs-1) < 1e-6
dh = relax(lambda u: scf(u, fc)[0], -0.5, 0.5)-uh
assert abs(dh/(-gs*fc/Ks)-1) < 5e-3 and abs(dh/(-bare*fc/Ks)-1) > 0.3
print(f"(d) Delta={Dl}, t={t}, U={U} eV, beta={be} eV/A, K0={Kh} eV/A^2, fc={fc}")
print(f"u0={uh:.5g} A, bare gam={bare:.5g}, screened gam={gs:.5g} eV/A, K={Ks:.5g} eV/A^2")
print(f"du exact={dh:.5g} A, screened={-gs*fc/Ks:.5g} A, bare vertex={-bare*fc/Ks:.5g} A")
print("every check passed")
```

Output:

```
(a) K=5.0 eV/A^2, M=50.0 u, gam_a=0.3, gam_b=-0.2 eV/A
hbar w = 0.0204454 eV
l = 0.0452166 A
g_a = 0.013565 eV
g_b = -0.00904333 eV
exact shift of a, relaxed reference = -0.009 eV
Fan a empty = -0.009 eV
Fan a filled = 0.009 eV
tadpole a filled = -0.018 eV
<Q> a filled = -0.06 A
<Q> hole in b = -0.04 A
tadpole on a, hole in b = -0.012 eV
exact shift of a, hole in b = -0.021 eV
(b) k=8.0 eV/A^2, kap=10.0 eV/A^3, lam=1.0 eV/A^2, hbar w_x=0.0258617 eV
T=0 K: <x^2>=0.0016164 A^2, <Q> formula=-0.0016164 A, exact=-0.0016144 A
T=0 K: DW=0.00080818 eV, tadpole=-0.00048491 eV, exact shift=-0.00868106 eV
T=0 K: error with tadpole=-4.33e-06 eV, without=-0.000489 eV
T=0 K: error ratio s=1/s=0.5 with=15.69, without=4.03
T=300 K: <x^2>=0.0034966 A^2, <Q> formula=-0.0034966 A, exact=-0.0034944 A
T=300 K: DW=0.0017483 eV, tadpole=-0.001049 eV, exact shift=-0.00831675 eV
T=300 K: error with tadpole=-1.61e-05 eV, without=-0.00107 eV
T=300 K: error ratio s=1/s=0.5 with=15.61, without=4.05
(c) t0=1.0 eV, alpha=2.5 eV/A, K0=30.0 eV/A^2
u0 = 0.0955725 A
gap = 0.955725 eV
full K = 14.3817 eV/A^2
electron force = 2.86718 eV/A
lattice force = -2.86718 eV/A
gam_c at edge = 5 eV/A
gam_c-gam_v at edge = 10 eV/A
start 0.005 A off minimum: tadpole step=-0.0048966 A
x=0.01 e/cell: force=-0.04999 eV/A, du tadpole=-0.003476 A, exact=-0.0035333 A
x=0.01 e/cell: gap shift tadpole=-0.03476 eV, exact=-0.035333 eV
x=0.01 e/cell: du=-0.0065687 bohr, gap shift=-0.0012774 hartree
x=0.005 e/cell: force=-0.024999 eV/A, du tadpole=-0.0017382 A, exact=-0.0017522 A
x=0.005 e/cell: gap shift tadpole=-0.017382 eV, exact=-0.017522 eV
Te=1000 K: pairs=0.00069627 per cell, force=-0.006322 eV/A, K_T=14.054 eV/A^2
Te=1000 K: du with K=-0.00043959 A, with K_T=-0.00044985 A, exact=-0.00045091 A
Te=1000 K: gap shift tadpole=-0.0044985 eV, exact=-0.0045091 eV
one electron, u equal in all cells, N=200: du=-0.0017523 A, N*du=-0.35046 A, relaxation=-0.0043689 eV
one electron, u equal in all cells, N=400: du=-0.00087261 A, N*du=-0.34905 A, relaxation=-0.0021786 eV
-gam_c/K = -0.347665 A
ring N=40 force: q=0 -10 eV/A, q=2pi/5 0.0e+00 eV/A
force q=2pi/5 with -1 eV impurity on the first site = -1.56672 eV/A
odd mode force: symmetric 5.6e-13 eV/A, 0.2 eV bias -0.77216 eV/A
(d) Delta=0.5, t=1.0, U=2.0 eV, beta=1.0 eV/A, K0=5.0 eV/A^2, fc=0.001
u0=0.054373 A, bare gam=0.27187, screened gam=0.14375 eV/A, K=4.5288 eV/A^2
du exact=-3.1756e-05 A, screened=-3.1742e-05 A, bare vertex=-6.0031e-05 A
every check passed
```
